# Energy Lost by Relativistic Electrons to Nuclei Above a Recoil Threshold

When a silicon wafer is irradiated with electrons of a few MeV, most of the energy lost goes to electrons of the crystal and ends as heat, and a few percent is radiated. A far smaller part goes to nuclei, and if one of them receives more than a threshold energy $T_d$ it leaves its lattice site. One useful measure for comparing beams is the energy handed to nuclei in such collisions alone. For one nucleus and unit fluence it is

$$S(T_d)=\int_{T>T_d}T\,d\sigma ,$$

an energy times an area; with $N$ nuclei per volume the loss per path length is $NS$. At these energies the Rutherford law is not enough: the electron's spin weakens hard collisions, and the second-order action of the Coulomb field strengthens them.

Let the electron have momentum $p$, speed $v=\beta c$ and Lorentz factor $\gamma$, and let the nucleus, of charge $Ze$ and mass $M$, be at rest. As long as $\gamma m\ll M$, the electron's momentum keeps its magnitude and turns through an angle $\theta$. The nucleus takes up $2p\sin(\theta/2)$, so that

$$T=T_m x,\qquad x=\sin^2\frac{\theta}{2},\qquad T_m=\frac{2p^2}{M}.$$

Since $x=(1-\cos\theta)/2$, the solid angle is $d\Omega=4\pi\,dx$.

The cross section follows from the Dirac equation in a fixed potential. For this part set $\hbar=c=1$, write $a=\alpha Z$ with $\alpha$ the fine-structure constant, $E=\gamma m$ for the total energy, and $s=\sin(\theta/2)=\sqrt x$. The nucleus is a point, and its potential is cut off as $-a e^{-\mu r}/r$, with $\mu\to0$ at the end. Its Fourier transform is $V(q)=-4\pi a/(q^2+\mu^2)$, where $q=2ps$ is the momentum transfer. The free Hamiltonian is $H_0=\boldsymbol\alpha\cdot\mathbf k+Bm$, with Dirac matrices $\boldsymbol\alpha$ and $B$. Because $H_0^2=k^2+m^2$, its resolvent is

$$\frac{1}{E-H_0+i0}=\frac{E+\boldsymbol\alpha\cdot\mathbf k+Bm}{p^2-k^2+i0}.$$

With spinors normalized to $u^\dagger u=1$, the amplitude to second order in $a$ is

$$\mathcal T=V(q)\,u'^\dagger u+\frac{(4\pi a)^2}{(2\pi)^3}\int d^3k\,\frac{u'^\dagger(E+\boldsymbol\alpha\cdot\mathbf k+Bm)u}{D_0D_1D_2},$$

where $D_0=p^2-k^2+i0$, $D_1=(\mathbf k-\mathbf p)^2+\mu^2$ and $D_2=(\mathbf k-\mathbf p')^2+\mu^2$. The density of final states is $pE\,d\Omega/(2\pi)^3$ and the flux is $p/E$, so the golden rule gives $d\sigma/d\Omega=(E/2\pi)^2|\mathcal T|^2$, averaged over initial and summed over final spins.

The spin sums use the projector $\Lambda=(E+\boldsymbol\alpha\cdot\mathbf p+Bm)/2E$ and its counterpart $\Lambda'$ for $\mathbf p'$:

$$\tfrac12\mathrm{Tr}(\Lambda'\Lambda)=\frac{E^2+p^2\cos\theta+m^2}{2E^2}=1-\beta^2x,\qquad \tfrac12\mathrm{Tr}(\Lambda'B\Lambda)=\frac mE=\frac1\gamma .$$

The first-order term alone therefore gives $(aE/2p^2x)^2(1-\beta^2x)$, the Rutherford law times a spin factor. At $\theta=\pi$ the factor is $1-\beta^2$: a fast electron keeps its helicity in an electric field, whereas reversal of its direction at fixed angular momentum along the beam requires a change of helicity.

In the second-order term define

$$I=\int\frac{d^3k}{D_0D_1D_2},\qquad \int\frac{\mathbf k\,d^3k}{D_0D_1D_2}=\frac J2(\mathbf p+\mathbf p').$$

The vector integral has this direction because exchanging $\mathbf p$ and $\mathbf p'$ leaves it unchanged. The Dirac equation gives $\boldsymbol\alpha\cdot\mathbf p\,u=(E-Bm)u$, and likewise for $u'^\dagger$, so the numerator becomes $u'^\dagger[E(I+J)+Bm(I-J)]u$. As $V(q)$ and the traces are real, interference with the first-order term involves the real parts of $I$ and $J$ only.

Both follow from one integral, done by Fourier transformation:

$$A(P,\lambda)=\int\frac{d^3k}{(k^2-p^2-i0)[(\mathbf k-\mathbf P)^2+\lambda^2]}=\frac{2\pi^2}{P}\int_0^\infty\!dr\,e^{(ip-\lambda)r}\frac{\sin Pr}{r}=\frac{2\pi^2}{P}\arctan\frac{P}{\lambda-ip}.$$

For $I$, combine $D_1$ and $D_2$ by Feynman's parameter $y$:

$$\frac1{D_1D_2}=\int_0^1\frac{dy}{[(\mathbf k-\mathbf P)^2+\lambda^2]^2},\quad \mathbf P=y\mathbf p+(1-y)\mathbf p',\quad \lambda^2=\mu^2+y(1-y)q^2 .$$

The squared denominator is produced by $-(1/2\lambda)\partial/\partial\lambda$ acting on $A$. Since $P^2+\lambda^2=p^2+\mu^2$,

$$I=-\int_0^1\frac{\pi^2\,dy}{\lambda(\mu^2-2ip\lambda)},\qquad \mathrm{Re}\,I=-\int_0^1\frac{\pi^2\mu^2\,dy}{\lambda(\mu^4+4p^2\lambda^2)} .$$

On each half of the interval $\lambda^2$ is at least $\mu^2+q^2y/2$, with $y$ measured from the nearer end. Hence $\int dy\,\lambda^{-3}\le 8/(\mu q^2)$, and $|\mathrm{Re}\,I|\le2\pi^2\mu/(p^2q^2)$, which vanishes with $\mu$.

For $J$, multiply its definition by $\mathbf p+\mathbf p'$, whose square is $4p^2(1-x)$, and use

$$\mathbf k\cdot(\mathbf p+\mathbf p')=2p^2+\mu^2-D_0-\tfrac12(D_1+D_2).$$

Each $D$ cancels a denominator, and the two integrals with $D_0$ left are equal:

$$2p^2(1-x)J=(2p^2+\mu^2)I-\int\frac{d^3k}{D_1D_2}-\int\frac{d^3k}{D_0D_1}.$$

As $\mu\to0$, the second integral on the right is $2\pi^2\int_0^\infty dr\,\sin(qr)/(qr)=\pi^3/q=\pi^3/(2ps)$. The last is $-A(p,\mu)$, with real part $-(2\pi^2/p)\int_0^\infty dr\,\cos(pr)\sin(pr)/r=-\pi^3/(2p)$. Therefore

$$\mathrm{Re}\,J=\frac{1}{2p^2(1-s^2)}\,\frac{\pi^3}{2p}\left(1-\frac1s\right)=-\frac{\pi^3}{4p^3s(1+s)} .$$

Twice the second-order prefactor divided by $V(q)$ is $-aq^2/\pi^2$. The correction to be added to $1-\beta^2x$ is thus

$$-\frac{aq^2}{\pi^2}\,\mathrm{Re}\,J\left[E(1-\beta^2x)-\frac m\gamma\right]=-\frac{aq^2E}{\pi^2}\beta^2(1-x)\,\mathrm{Re}\,J=\pi a\beta\,s(1-s),$$

where $m/\gamma=E(1-\beta^2)$, $q^2=4p^2s^2$ and $E/p=1/\beta$ were used. It is positive for $0<\theta<\pi$: to this order, the attraction of the nucleus makes a relativistic electron scatter more strongly than the first-order term says. For positrons $a$ changes sign, and so does this term.

With the constants restored and $b=Ze^2/(4\pi\varepsilon_0pv)$, the McKinley-Feshbach cross section is

$$\frac{d\sigma}{dx}=\frac{\pi b^2}{x^2}R(x),\qquad R(x)=1-\beta^2x+\pi\alpha Z\beta(\sqrt x-x).$$

Now weight it by $T=T_mx$ and integrate from $x_d=T_d/T_m$ to 1. One power of $x$ cancels:

$$S=\pi b^2T_m\int_{x_d}^1dx\left[\frac1x-\beta^2+\pi\alpha Z\beta\left(\frac1{\sqrt x}-1\right)\right].$$

The last part gives $2(1-\sqrt{x_d})-(1-x_d)=(1-\sqrt{x_d})^2$. The prefactor is $\pi b^2\cdot2p^2/M$, from which $p$ drops out. Hence, for $T_m>T_d$,

$$\boxed{S=K\left\{\ln\frac{T_m}{T_d}-\beta^2\left(1-\frac{T_d}{T_m}\right)+\pi\alpha Z\beta\left(1-\sqrt{\frac{T_d}{T_m}}\right)^2\right\},\quad K=\frac{Z^2e^4}{8\pi\varepsilon_0^2Mv^2}}$$

and $S=0$ otherwise. Without the weight, the same integration gives the displacement cross section,

$$\sigma_d=\frac K{T_m}\left[\frac1{x_d}-1-(\beta^2+\pi\alpha Z\beta)\ln\frac1{x_d}+2\pi\alpha Z\beta\left(\frac1{\sqrt{x_d}}-1\right)\right],$$

and $S/\sigma_d$ is the mean recoil energy above threshold.

Two limits show how the terms compete. The loss begins when $2p^2/M=T_d$, at the kinetic energy $\sqrt{m^2c^4+Mc^2T_d/2}-mc^2$. Just above it put $x_d=1-\delta$. Then $\ln(1/x_d)=\delta+\delta^2/2+\dots$ and $(1-\sqrt{x_d})^2=\delta^2/4+\dots$, so the bracket is

$$\frac{\delta}{\gamma^2}+\delta^2\left(\frac12+\frac{\pi\alpha Z\beta}{4}\right)+\dots$$

Only near-backward collisions then count, and spin suppresses them by $1/\gamma^2$. Far above threshold, with $\beta\to1$, the bracket tends to $\ln(T_m/T_d)-1+\pi\alpha Z$. As $K$ has become constant and $T_m$ grows as $\gamma^2$, the loss rises as $2K\ln\gamma$, within the model of a point nucleus that hardly recoils.

Take as an example the electron irradiation of a silicon power-device wafer, used to shorten carrier lifetime. Rough typical values are a beam of 2 MeV, a fluence of $10^{15}\ \mathrm{cm^{-2}}$, a thickness of 300 µm and $T_d=20$ eV. Here $\beta=0.979$, $pc=2.4585$ MeV and $Mc^2=26161$ MeV (the mean atomic mass; the bare nuclear mass would raise $S$ by about 1 eV barn), so

$$T_m=\frac{2(2.4585)^2}{26161}\ \mathrm{MeV}=462\ \mathrm{eV},\qquad x_d=0.0433 .$$

The prefactor is $K=1018$ eV barn, and with $\alpha Z=0.102$ the logarithm, spin and second-order terms give

$$S=1018\,(3.140-0.917+0.197)=2.46\times10^3\ \mathrm{eV\,barn}.$$

Spin removes 29% of the logarithmic part, and the second-order term restores 6%. For positrons of the same energy the formula gives 2063 eV barn. With $5.00\times10^{22}$ atoms per $\mathrm{cm^3}$ the electron loss is 123 eV/cm, or $5.3\times10^{-5}$ MeV cm²/g. This is about $3.5\times10^{-5}$ of the electronic stopping, taken as roughly 1.5 MeV cm²/g.

The displacement cross section is 45.2 barn and the mean recoil above threshold 54.6 eV. The fluence therefore leaves $1.2\times10^{17}\ \mathrm{eV/cm^3}$ with displaced nuclei and makes $2.3\times10^{15}$ primary recoils per $\mathrm{cm^3}$.

At fixed $T_d=20$ eV the loss varies with beam energy as follows.

| Beam (MeV) | $T_m$ (eV) | $S$ (eV barn) | Logarithm alone (eV barn) |
|---:|---:|---:|---:|
| 0.3 | 30.3 | 356 | 674 |
| 1 | 155 | 1541 | 2254 |
| 2 | 462 | 2464 | 3197 |
| 10 | 8426 | 5223 | 5913 |

Loss begins at 0.212 MeV. At 0.3 MeV the two corrections together take away 47% of the logarithmic value, because all the recoils that count are hard ones. At 10 MeV they take away 12%: the logarithm has grown, while the other two terms are bounded.

The orders of $\alpha Z$ left out can be sized by solving the Dirac equation in the Coulomb field by partial waves. Return to $\hbar=c=1$. With $\kappa=-(l+1)$ for $j=l+\frac12$ and $\kappa=l$ for $j=l-\frac12$, the radial functions obey

$$G'=-\frac\kappa rG+\left(E+m+\frac ar\right)F,\qquad F'=\frac\kappa rF-\left(E-m+\frac ar\right)G .$$

For $w=F/\sqrt{E-m}+iG/\sqrt{E+m}$, with $\nu=a/\beta$ and $\Lambda_\kappa=\kappa-i\nu/\gamma$, they combine into

$$w'=i\left(p+\frac\nu r\right)w+\frac{\Lambda_\kappa}rw^* .$$

Put $w=e^{ipr}r^{\rho}h$ with $\rho=\sqrt{\kappa^2-a^2}$. Eliminating $w^*$, and using $|\Lambda_\kappa|^2=\rho^2+\nu^2$, gives

$$rh''+(2\rho+1+2ipr)h'+2ip(\rho-i\nu)h=0 .$$

This is Kummer's equation, with regular solution $h=C\,{}_1F_1(\rho-i\nu;2\rho+1;-2ipr)$. At small $r$ the equation for $w$ requires $C/C^*=\Lambda_\kappa/(\rho-i\nu)$. At large $r$, $h$ tends to $C\,\Gamma(2\rho+1)(2ipr)^{-\rho+i\nu}/\Gamma(\rho+1+i\nu)$. Comparing the phase of $w$ with $pr+\nu\ln2pr-l\pi/2+\delta_\kappa$ yields

$$S_\kappa\equiv e^{2i\delta_\kappa}=\frac{\kappa-i\nu/\gamma}{\rho-i\nu}\,\frac{\Gamma(\rho+1-i\nu)}{\Gamma(\rho+1+i\nu)}\,e^{i\pi(l-\rho)} .$$

Projecting the incident wave on $j=l\pm\frac12$ gives amplitudes without and with spin flip, for $\theta\ne0$,

$$f=\frac1{2ip}\sum_l[(l+1)S_{-l-1}+lS_l]P_l,\qquad g=\frac1{2ip}\sum_l[S_l-S_{-l-1}]P_l^1,$$

and $d\sigma/d\Omega=|f|^2+|g|^2$. A numerical solution of the radial equations at $\alpha Z=0.5$, carried to $pr=2000$, gives the phase difference between $\kappa=-1$ and $\kappa=1$ with a gap of $6\times10^{-10}$. The gap can be so small at finite $r$ because $|\Lambda_\kappa|$ is the same for $\pm\kappa$, so the two solutions differ by a constant rotation of $w$. This comparison tests the factor $\Lambda_\kappa$, not the gamma functions. The series as a whole, evaluated at $\alpha Z=\pm10^{-3}$ for four values of $x$ between 0.1 and 0.8, reproduces the spin term in its even part to $10^{-4}$ and the coefficient of $\alpha Z$ in its odd part to $10^{-3}$.

For silicon at 2 MeV the boxed formula lies 1.4% below the full sum. For the other rows of the table the shortfall is 2.2% at 0.3 MeV, 1.9% at 1 MeV and 0.8% at 10 MeV, and for positrons at 2 MeV about 1.5%, so the digits shown for $S$ are those of the formula only. With $\beta$ and $x_d$ held fixed it lies 7% below for $Z=32$ and 28% below for $Z=74$, so for heavy elements the sum should replace it.

Other omissions concern the target. Relative to $S$ at 2 MeV, screening of the nucleus changes the result by less than 0.01% ($-0.007\%$ for an exponentially cut-off potential, $-0.0006\%$ for a Hartree-Fock atomic density) and its finite size by $-0.04\%$; exact two-body kinematics lowers $T_m$ by 0.02%. At 10 MeV the last two grow to $-0.4\%$ and 0.08%. Thermal motion, treated classically at 300 K, spreads a 20 eV recoil by about 1 eV but raises $S$ by only 0.1 to 0.3%: 0.11% when both threshold and weight are the energy transferred, 0.19% when the threshold is applied to the final energy of the atom, and 0.26% when that final energy is also the weight. In the wafer the beam loses about 0.1 MeV, which lowers $S$ by about 3% at the exit face. Scattering by nuclei also tilts the path: while the tilt is small, the mean of $1-\cos\theta$ grows linearly with depth, and the relative lengthening $1/\cos\theta-1$ is close to $1-\cos\theta$. Averaged over the wafer, this small-tilt estimate makes the path 3.5% longer; larger tilts, for which it fails, bring the mean lengthening to about 5% when the nuclear collisions are followed one by one without energy loss. Radiative corrections are not computed here.

The assumption that real silicon breaks most visibly is the single sharp threshold. Reported values differ by a factor of two or more, and the threshold depends on the direction of the recoil. With 15 eV in place of 20 eV, $S$ rises by 12%; with 30 eV it falls by 17%. An uncertainty of this size outweighs the other omissions sized here for silicon at 2 MeV. Nor is $S$ a measure of lasting damage: a recoiling atom gives part of its energy to electrons, and many vacancies and interstitials recombine during irradiation or later annealing. The deposited energy density above is an input to a defect calculation, not a defect concentration. Most of the values behind these estimates are in the numerical output.

## Values computed for the example and the checks

```
beam energy 2.0 MeV; threshold T_d 20 eV
Z 14; atomic mass 28.085 u; density 2.33 g/cm3
fluence 1.0e+15 cm^-2; wafer 300 um
gamma 4.9139; beta 0.97907; alpha Z 0.10216
momentum times c 2.4585 MeV; M c^2 26161.0 MeV
largest recoil T_m 462.06 eV; x_d 0.04328
least beam energy for T_d 0.2120 MeV
prefactor K 1018.25 eV barn
logarithm: bracket +3.1400; part of S +3197.3 eV barn
spin: bracket -0.9171; part of S -933.8 eV barn
second order: bracket +0.1971; part of S +200.7 eV barn
whole bracket 2.4200
S 2464.1 eV barn = 3.9480e-44 J m^2
S for positrons 2062.8 eV barn
atom density 4.996e+22 cm^-3
loss per length 123.11 eV/cm
loss per mass 5.284e-05 MeV cm2/g
electronic stopping (rough input) 1.5 MeV cm2/g
nuclear/electronic 3.52e-05
displacement cross section 45.17 barn
mean recoil above threshold 54.55 eV
energy density 1.231e+17 eV/cm3
primary recoils 2.257e+15 cm^-3
table: beam MeV, T_m eV, S eV barn, S with logarithm only
   0.3     30.32    355.5    673.5
   0.5     58.18    821.5   1399.9
   1.0    154.58   1540.5   2253.8
   2.0    462.06   2464.1   3197.3
   5.0   2301.90   3963.5   4672.4
  10.0   8426.28   5222.9   5912.8
neglected effects (relative change of S unless stated)
  formula/exact Mott - 1, Z=14, same x_d: -1.431 %
  formula/exact Mott - 1, Z=32, same x_d: -7.057 %
  formula/exact Mott - 1, Z=74, same x_d: -28.417 %
  Mott sum shift, 150 for 300 waves: +1.5e-09 %
  phase check, radial equation: gap 6.3e-10
  nuclear recoil, change of T_m: -0.0192 %
  screening radius 0.0194 nm: -0.0072 %
  nuclear radius 3.1 fm: -0.0435 %
  thermal spread of T at T_d, 300 K: 1.02 eV
  thermal motion, 300 K: +0.109 %
  beam energy lost in wafer 0.105 MeV
  S at wafer exit: -3.22 %
  longer path by scattering: +3.54 %
  threshold 15 eV instead: +12.0 %
  threshold 30 eV instead: -16.8 %
```
